# Moment Equations and Force-Difference Collapse Rates in Augmented Surface Hopping: test program

```python
"""
Augmented surface hopping: moment equations and collapse/reset rates.
Result under test (hbar = 1, Hartree atomic units):
  d(dR)/dt = L(dR) + dP/M
  d(dP)/dt = L(dP) + (1/2){F - F_aa, sigma},  L(X) = -i[V,X] - [D,X]
after neglect of the terms i[F, second moments], and the force-difference
rate (F_nn - F_aa).r/2 (collapse if positive, reset if negative).
sigma: electronic density matrix; dR, dP: population-weighted first moments
about the trajectory; F: force matrix; D: velocity times derivative coupling;
a: active state (index 0, lower adiabat); n: other state (index 1);
r: difference of the normalized displacements of n and a.
Gaussian packets are exp(-(x-R)^2/(2 width^2) + i P x).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

FS = physical_constants["atomic unit of time"][0] * 1e15


def comm(a, b):
    return a @ b - b @ a


# ---------- Gaussian packets in two dimensions: instantaneous rates ----------
n2 = 96
x2 = np.linspace(-8, 8, n2, endpoint=False)
k2 = 2 * np.pi * np.fft.fftfreq(n2, x2[1] - x2[0])
X, Y = np.meshgrid(x2, x2, indexing="ij")
KX, KY = np.meshgrid(k2, k2, indexing="ij")
mass2 = np.array([2000.0, 3000.0])


def packet2(center, momentum, width2):
    g = np.exp(-(X - center[0])**2 / (2 * width2[0])
               - (Y - center[1])**2 / (2 * width2[1])
               + 1j * (momentum[0] * X + momentum[1] * Y))
    return g / np.linalg.norm(g)


def move2(psi, force, t):
    kick = np.exp(0.5j * t * (force[0] * X + force[1] * Y))
    drift = np.exp(-0.5j * t * (KX**2 / mass2[0] + KY**2 / mass2[1]))
    return kick * np.fft.ifft2(drift * np.fft.fft2(kick * psi))


def log_overlap_rate(sep, dmom, dforce):
    """Numerical d ln|<a|n>|/dt from propagation forward and backward."""
    w2 = np.abs(sep / dmom)
    pn = packet2(sep / 2, dmom / 2, w2)
    pa = packet2(-sep / 2, -dmom / 2, w2)
    h = 1.0
    val = [np.log(abs(np.vdot(move2(pa, -dforce / 2, s * h),
                              move2(pn, dforce / 2, s * h)))) for s in (1, -1)]
    return (val[0] - val[1]) / (2 * h)


sep = np.array([0.3, 0.5])
dmom = np.array([2.0, 1.5])
force_apart = np.array([0.02, 0.01])
force_back = np.array([-0.03, 0.005])
rate_apart = log_overlap_rate(sep, dmom, force_apart)
rate_back = log_overlap_rate(sep, dmom, force_back)
rate_free = log_overlap_rate(sep, dmom, np.zeros(2))
rate_turned = log_overlap_rate(sep, -dmom, force_back * np.array([1, -1]))
assert abs(rate_apart + force_apart @ sep / 2) < 1e-6
assert abs(rate_back + force_back @ sep / 2) < 1e-6 and rate_back > 0
assert abs(rate_free) < 1e-9
# momentum turned against the separation: the sign of the rule fails
turned_force = force_back * np.array([1, -1])
assert turned_force @ sep < 0 and rate_turned < 0
assert abs(rate_turned - turned_force @ sep / 2) < 1e-6

# frozen Gaussians would give a kinetic decay that true free motion lacks
w2 = sep / dmom
frozen = []
for s in (1, -1):
    now = sep + s * dmom / mass2
    frozen.append(np.log(abs(np.vdot(packet2(-now / 2, -dmom / 2, w2),
                                     packet2(now / 2, dmom / 2, w2)))))
rate_frozen = (frozen[0] - frozen[1]) / 2
assert abs(rate_frozen + np.sum(dmom**2 / (2 * mass2))) < 1e-7

# complex mean position of the transition density
pn = packet2(sep / 2, dmom / 2, w2)
pa = packet2(-sep / 2, -dmom / 2, w2)
ov = np.vdot(pa, pn)
complex_mean = np.array([np.vdot(pa, X * pn), np.vdot(pa, Y * pn)]) / ov
assert np.allclose(complex_mean, 0.5j * w2 * dmom, atol=1e-8)

# ---------- One dimension: best width and constant-force decay ----------
ng = 512
x = np.linspace(-12, 16, ng, endpoint=False)
dx = x[1] - x[0]
k = 2 * np.pi * np.fft.fftfreq(ng, dx)
mass = 2000.0


def packet1(center, momentum, width2):
    g = np.exp(-(x - center)**2 / (2 * width2) + 1j * momentum * x)
    return g / np.sqrt(np.sum(abs(g)**2) * dx)


def exponent(logw2):
    w = np.exp(logw2)
    o = np.vdot(packet1(-0.25, -1.0, w), packet1(0.25, 1.0, w)) * dx
    return -np.log(abs(o))


best = minimize_scalar(exponent, bounds=(-3.5, 1.0), method="bounded",
                       options={"xatol": 1e-8})
assert abs(np.exp(best.x) - 0.5 / 2.0) < 1e-4
assert abs(best.fun - 0.5 * 2.0 / 2) < 1e-6

slope_diff, t_end, nstep = 0.02, 400.0, 80
h = t_end / nstep
drift1 = np.exp(-0.5j * h * k**2 / mass)
decay_rows = []
for width2 in (0.04, t_end / (2 * mass), 0.49):
    pair = [packet1(0, 0, width2), packet1(0, 0, width2)]
    gap = [0.0]
    for _ in range(nstep):
        for j, f in enumerate((-slope_diff / 2, slope_diff / 2)):
            kick = np.exp(0.5j * h * f * x)
            pair[j] = kick * np.fft.ifft(drift1 * np.fft.fft(kick * pair[j]))
        gap.append(np.sum(x * (abs(pair[1])**2 - abs(pair[0])**2)) * dx)
    true_exp = -np.log(abs(np.vdot(pair[0], pair[1]) * dx))
    gamma = slope_diff * np.array(gap) / 2
    rule_exp = h * (gamma.sum() - 0.5 * (gamma[0] + gamma[-1]))
    formula = (slope_diff**2 * t_end**4 / (16 * mass**2 * width2)
               + width2 * slope_diff**2 * t_end**2 / 4)
    assert abs(true_exp - formula) < 1e-5 * formula
    assert true_exp / rule_exp > 3 * (1 - 1e-3)
    decay_rows.append((width2, true_exp, rule_exp))
assert abs(decay_rows[1][1] / decay_rows[1][2] - 3) < 3e-3

# ---------- Avoided crossing: closed moments against a grid wavepacket -------
slope, coupling = 0.01, 0.005
start, mom0, width = -4.0, 25.0, 0.7
h0 = np.array([[0, coupling], [coupling, 0]])
h1 = np.array([[slope, 0], [0, -slope]])


def electronic(pos):
    """Adiabatic energies, smooth basis (lower, upper), forces, couplings."""
    chi = np.arctan2(coupling, slope * pos)
    c, s = np.cos(chi / 2), np.sin(chi / 2)
    basis = np.array([[-s, c], [c, s]])
    e = np.hypot(coupling, slope * pos)
    force = -basis.T @ h1 @ basis
    d01 = force[0, 1] / (-2 * e)
    return np.array([-e, e]), basis, force, np.array([[0, d01], [-d01, 0]])


def closed_terms(pos, mom, sig, dr, dp):
    e, _, force, d = electronic(pos)
    gen = -1j * np.diag(e) - d * mom / mass
    rel = force - force[0, 0] * np.eye(2)
    return (comm(gen, sig), comm(gen, dr) + dp / mass,
            comm(gen, dp) + 0.5 * (rel @ sig + sig @ rel), force)


def rhs(t, y):
    pos, mom = y[0].real, y[1].real
    sig, dr, dp = y[2:].reshape(3, 2, 2)
    a, b, c, force = closed_terms(pos, mom, sig, dr, dp)
    return np.concatenate(([mom / mass, force[0, 0]],
                           a.ravel(), b.ravel(), c.ravel()))


t_final = 850
times = np.arange(t_final + 1.0)
y0 = np.zeros(14, complex)
y0[0], y0[1], y0[2] = start, mom0, 1.0
sol = solve_ivp(rhs, (0, t_final), y0, method="DOP853", t_eval=times,
                rtol=1e-9, atol=1e-11, max_step=5.0)
assert sol.success
traj_r, traj_p = sol.y[0].real, sol.y[1].real

w, v = np.linalg.eigh(h0[None] + x[:, None, None] * h1[None])
half = np.einsum("nij,nj,nkj->nik", v, np.exp(-0.5j * w), v)
drift = np.exp(-0.5j * k**2 / mass)[:, None]
psi = packet1(start, mom0, width**2)[:, None] * electronic(start)[1][:, 0]
history = [psi]
for _ in range(t_final):
    psi = np.einsum("nij,nj->ni", half, psi)
    psi = np.fft.ifft(drift * np.fft.fft(psi, axis=0), axis=0)
    psi = np.einsum("nij,nj->ni", half, psi)
    history.append(psi)


def grid_moments(i):
    """sigma, dR, dP and second moments xx, xp in the moving basis."""
    q = history[i]
    u = electronic(traj_r[i])[1]
    y = (x - traj_r[i])[:, None]
    pq = np.fft.ifft(k[:, None] * np.fft.fft(q, axis=0), axis=0) - traj_p[i] * q
    qc = q.conj()
    mats = [q.T @ qc, (y * q).T @ qc, pq.T @ qc, (y * y * q).T @ qc,
            0.5 * ((y * pq).T @ qc + (y * q).T @ pq.conj())]
    return np.array([u.T @ m @ u * dx for m in mats])


# full first-moment equations, second moments included, by time differences
it = 380
m = {j: grid_moments(it + j) for j in (-2, -1, 0, 1, 2)}
numeric = (m[-2] - 8 * m[-1] + 8 * m[1] - m[2])[:3] / 12
sig, dr, dp, sxx, sxp = m[0]
ca, cb, cc, force = closed_terms(traj_r[it], traj_p[it], sig, dr, dp)
extra = [1j * comm(force, z) for z in (dr, sxx, sxp)]
dropped = []
worst = 0.0
for num, kept, add in zip(numeric, (ca, cb, cc), extra):
    scale = np.linalg.norm(num)
    worst = max(worst, np.linalg.norm(num - kept - add) / scale)
    dropped.append(np.linalg.norm(add) / scale)
assert worst < 1e-3
assert max(dropped) > 10 * worst   # the test can see the neglected terms


def displacement(s, r):
    return (r[1, 1] / s[1, 1] - r[0, 0] / s[0, 0]).real


first = 450
table, net_rates = {}, []
for i in range(first, t_final + 1):
    s, r, _ = sol.y[2:, i].reshape(3, 2, 2)
    f = electronic(traj_r[i])[2]
    shift = displacement(s, r)
    diag = (f[1, 1] - f[0, 0]) * shift / 2
    guard = 2 * abs(f[0, 1] * shift)
    net_rates.append(max(diag - guard, 0.0))
    table[i] = (s[1, 1].real, shift, diag, guard, f)
net_rates = np.array(net_rates)
integral = np.concatenate(([0], np.cumsum((net_rates[1:] + net_rates[:-1]) / 2)))
survival = np.exp(-integral)

g_end = grid_moments(t_final)
assert abs(g_end[0][1, 1].real - table[t_final][0]) < 0.05
ref = displacement(g_end[0], g_end[1])
assert abs(table[t_final][1] - ref) < 0.15 * abs(ref)
assert table[t_final][2] > 0

# guard term: angular frequency of resonant population exchange
exchange = table[t_final][4][0, 1] * table[t_final][1]
omega = 2 * abs(exchange)
wmat = np.array([[0, exchange], [exchange, 0]])
for frac in (0.2, 0.5, 1.0):
    amp = expm(-1j * wmat * frac * 2 * np.pi / omega)[1, 0]
    assert abs(abs(amp)**2 - (1 - np.cos(2 * np.pi * frac)) / 2) < 1e-9

# ---------- Output ----------
print("All values in Hartree atomic units unless a unit is named")
print("GAUSSIAN PAIR IN TWO COORDINATES")
print(f"separation (bohr): {sep}, momentum difference: {dmom}")
print(f"masses: {mass2}; squared widths (bohr^2): {np.round(w2, 4)}")
print(f"separating force difference: {force_apart}")
print(f"  d ln|overlap|/dt, propagated: {rate_apart:.6f}")
print(f"  force-difference rate:        {force_apart @ sep / 2:.6f}")
print(f"restoring force difference: {force_back}")
print(f"  d ln|overlap|/dt, propagated: {rate_back:.6f}")
print(f"  reset rate:                   {-force_back @ sep / 2:.6f}")
print(f"no force, true d ln|overlap|/dt below 1e-9: {abs(rate_free) < 1e-9}")
print(f"no force, frozen Gaussians d ln|overlap|/dt: {rate_frozen:.6f}")
print(f"turned momentum, force difference: {turned_force}")
print(f"  d ln|overlap|/dt, propagated: {rate_turned:.6f}")
print(f"  force-difference rate:        {turned_force @ sep / 2:.6f}")
print("CONSTANT FORCES, COINCIDENT START")
print(f"mass {mass:.0f}, force difference {slope_diff}, time {t_end:.0f}")
for a2, te, re in decay_rows:
    print(f"width^2 {a2:.3f} bohr^2: true exponent {te:.4f}, "
          f"rule {re:.4f}, ratio {te / re:.3f}")
print("AVOIDED CROSSING")
print(f"mass {mass:.0f}, diabatic slopes +/-{slope}, coupling {coupling}")
print(f"start {start} bohr, momentum {mom0}, width {width} bohr")
print(f"moment-equation check at time {it}, position {traj_r[it]:.4f} bohr")
print(f"  largest relative residual, all terms kept: {worst:.1e}")
print(f"  neglected/total norm, sigma equation: {dropped[0]:.4f}")
print(f"  neglected/total norm, dR equation:    {dropped[1]:.4f}")
print(f"  neglected/total norm, dP equation:    {dropped[2]:.4f}")
for i in (450, 550, 650, 750, 850):
    pop, shift, diag, guard, f = table[i]
    g = grid_moments(i)
    coh = abs(g[0][0, 1]) / np.sqrt((g[0][0, 0] * g[0][1, 1]).real)
    print(f"time {i}: trajectory position {traj_r[i]:.4f} bohr")
    print(f"  upper population: closed {pop:.4f}, grid {g[0][1, 1].real:.4f}")
    print(f"  displacement (bohr): closed {shift:.4f}, "
          f"grid {displacement(g[0], g[1]):.4f}")
    print(f"  force-difference rate {diag:.6f}, guard {guard:.6f}, "
          f"collapse rate {max(diag - guard, 0):.6f}")
    print(f"  no-collapse probability since time {first}: "
          f"{survival[i - first]:.4f}; grid coherence {coh:.2e}")
f = table[t_final][4]
print(f"final forces: upper {f[1, 1]:.6f}, lower {f[0, 0]:.6f}, "
      f"off-diagonal {f[0, 1]:.6f}")
print(f"final collapse rate: {net_rates[-1] / FS:.4f} per fs")
print("finished without a failed check")
```

It prints:

```
All values in Hartree atomic units unless a unit is named
GAUSSIAN PAIR IN TWO COORDINATES
separation (bohr): [0.3 0.5], momentum difference: [2.  1.5]
masses: [2000. 3000.]; squared widths (bohr^2): [0.15   0.3333]
separating force difference: [0.02 0.01]
  d ln|overlap|/dt, propagated: -0.005500
  force-difference rate:        0.005500
restoring force difference: [-0.03   0.005]
  d ln|overlap|/dt, propagated: 0.003250
  reset rate:                   0.003250
no force, true d ln|overlap|/dt below 1e-9: True
no force, frozen Gaussians d ln|overlap|/dt: -0.001375
turned momentum, force difference: [-0.03  -0.005]
  d ln|overlap|/dt, propagated: -0.005750
  force-difference rate:        -0.005750
CONSTANT FORCES, COINCIDENT START
mass 2000, force difference 0.02, time 400
width^2 0.040 bohr^2: true exponent 4.6400, rule 1.0668, ratio 4.350
width^2 0.100 bohr^2: true exponent 3.2000, rule 1.0668, ratio 3.000
width^2 0.490 bohr^2: true exponent 8.1665, rule 1.0668, ratio 7.656
AVOIDED CROSSING
mass 2000, diabatic slopes +/-0.01, coupling 0.005
start -4.0 bohr, momentum 25.0, width 0.7 bohr
moment-equation check at time 380, position 0.4123 bohr
  largest relative residual, all terms kept: 4.8e-06
  neglected/total norm, sigma equation: 0.2779
  neglected/total norm, dR equation:    0.5018
  neglected/total norm, dP equation:    0.1860
time 450: trajectory position 1.1964 bohr
  upper population: closed 0.5391, grid 0.5473
  displacement (bohr): closed -0.0734, grid -0.1714
  force-difference rate 0.000677, guard 0.000566, collapse rate 0.000111
  no-collapse probability since time 450: 1.0000; grid coherence 5.12e-01
time 550: trajectory position 2.3555 bohr
  upper population: closed 0.4866, grid 0.4729
  displacement (bohr): closed -0.2382, grid -0.1816
  force-difference rate 0.002330, guard 0.000989, collapse rate 0.001341
  no-collapse probability since time 450: 0.9380; grid coherence 1.02e-01
time 650: trajectory position 3.5634 bohr
  upper population: closed 0.4900, grid 0.4813
  displacement (bohr): closed -0.4997, grid -0.4637
  force-difference rate 0.004948, guard 0.001389, collapse rate 0.003560
  no-collapse probability since time 450: 0.7405; grid coherence 1.45e-02
time 750: trajectory position 4.8208 bohr
  upper population: closed 0.4936, grid 0.4810
  displacement (bohr): closed -0.8602, grid -0.8145
  force-difference rate 0.008556, guard 0.001775, collapse rate 0.006781
  no-collapse probability since time 450: 0.4453; grid coherence 1.18e-02
time 850: trajectory position 6.1279 bohr
  upper population: closed 0.4921, grid 0.4810
  displacement (bohr): closed -1.3205, grid -1.2675
  force-difference rate 0.013161, guard 0.002148, collapse rate 0.011013
  no-collapse probability since time 450: 0.1844; grid coherence 1.03e-02
final forces: upper -0.009967, lower 0.009967, off-diagonal 0.000813
final collapse rate: 0.4553 per fs
finished without a failed check
```
